## What fails if the spinor is left unchanged

Take a particle of mass $m=1$ at rest, in units $\hbar=c=1$. In the Dirac representation its spin-up wave function is $\psi=u\,e^{-it}$ with $u=(1,0,0,0)^T$. An observer moving along $+z$ at speed $0.6$ assigns it energy $1.25$ and momentum $-0.75$ along $z$. If the four components of $\psi$ were four scalars, this observer would keep the same $u$. The Dirac equation for a plane wave would then require $(1.25\,\gamma^0+0.75\,\gamma^3)u=u$. The left side is $(1.25,0,-0.75,0)^T$, so the equation fails.

Either the equation singles out a frame, or the components must mix when the frame changes. The theorem below determines the mixing.

## Conventions and theorem

The metric is $g=\mathrm{diag}(1,-1,-1,-1)$, repeated indices are summed, and the $4\times4$ matrices $\gamma^\mu$ satisfy

$$\{\gamma^\mu,\gamma^\nu\}=2g^{\mu\nu},\qquad \sigma^{\mu\nu}=\tfrac{i}{2}[\gamma^\mu,\gamma^\nu].$$

One event has coordinates $x$ in the old frame and $x'^\mu=\Lambda^\mu{}_\nu x^\nu$ in the new one, where $\Lambda$ is real and $\Lambda^Tg\Lambda=g$. The wave functions are related by $\psi'(x')=S\psi(x)$, with $S$ an invertible matrix independent of $x$. Both observers use the same $\gamma^\mu$.

**Theorem.**

1. Let $m>0$. Then $\psi'$ solves $(i\gamma^\mu\partial'_\mu-m)\psi'=0$ for every solution $\psi$ of $(i\gamma^\mu\partial_\mu-m)\psi=0$ if and only if
$$S^{-1}\gamma^\mu S=\Lambda^\mu{}_\nu\gamma^\nu. \tag{1}$$
2. For $\Lambda=1+\varepsilon\omega$ and $S=1+\varepsilon T$ to first order in $\varepsilon$, condition (1) holds if and only if $T=-\tfrac{i}{4}\omega_{\mu\nu}\sigma^{\mu\nu}$ plus a multiple of the identity.
3. For finite $\Lambda=\exp(\omega)$ with $\omega_{\mu\nu}=-\omega_{\nu\mu}$, condition (1) is solved by
$$S=\exp\!\left(-\tfrac{i}{4}\omega_{\mu\nu}\sigma^{\mu\nu}\right). \tag{2}$$

In $\exp(\omega)$ the matrix is $\omega^\mu{}_\nu$. In (2) the first index has been lowered, $\omega_{\mu\nu}=g_{\mu\alpha}\omega^\alpha{}_\nu$.

## Proof of part 1: the covariance condition

**Sufficiency.** Since $x'^\mu=\Lambda^\mu{}_\nu x^\nu$, the chain rule gives $\partial_\nu=\Lambda^\mu{}_\nu\partial'_\mu$. Because $S$ is constant, (1) implies

$$(i\gamma^\mu\partial'_\mu-m)S\psi
=S(iS^{-1}\gamma^\mu S\,\partial'_\mu-m)\psi
=S(i\gamma^\nu\Lambda^\mu{}_\nu\partial'_\mu-m)\psi
=S(i\gamma^\nu\partial_\nu-m)\psi=0.$$

This direction does not use $m>0$.

**Necessity.** Write $\not p=p_\mu\gamma^\mu$ and take any real $p$ with $p^2=m^2$. The wave $u\,e^{-ip\cdot x}$ is a solution if $\not p u=mu$, and $v\,e^{+ip\cdot x}$ is a solution if $\not p v=-mv$. With $p'=\Lambda p$ we have $p\cdot x=p'\cdot x'$, so the transformed waves are $Su\,e^{-ip'\cdot x'}$ and $Sv\,e^{+ip'\cdot x'}$. They solve the new equation only if

$$\not p'Su=mSu=S\not p u,\qquad \not p'Sv=-mSv=S\not p v.$$

Thus $S^{-1}\not p'S$ and $\not p$ agree on all such $u$ and $v$. These vectors span the whole spinor space: since $\not p^2=p^2=m^2$, any $w$ can be written

$$w=\frac{m+\not p}{2m}\,w+\frac{m-\not p}{2m}\,w,$$

where the first term has $\not p$-eigenvalue $m$ and the second $-m$. Hence $S^{-1}\not p'S=\not p$ as matrices. From $p_\nu x^\nu=p'_\mu\Lambda^\mu{}_\nu x^\nu$ we read off $p_\nu=p'_\mu\Lambda^\mu{}_\nu$, so

$$p'_\mu\left(S^{-1}\gamma^\mu S-\Lambda^\mu{}_\nu\gamma^\nu\right)=0$$

for every $p'$ with $p'^2=m^2$. The vectors $(m,\mathbf 0)$ and $(\sqrt2\,m,m\mathbf e_i)$, $i=1,2,3$, are four independent choices, so each bracket vanishes. This is (1). $\square$

**Remark: zero mass.** The decomposition of $w$ divides by $m$, and for $m=0$ necessity does fail. Let $\gamma^5=i\gamma^0\gamma^1\gamma^2\gamma^3$. Each $\gamma^\mu$ anticommutes with $\gamma^5$, because it passes three different matrices and itself. Therefore $\gamma^\mu e^{i\alpha\gamma^5}=e^{-i\alpha\gamma^5}\gamma^\mu$, and $e^{i\alpha\gamma^5}$ turns massless solutions into massless solutions. If $S$ obeys (1), then $Se^{i\alpha\gamma^5}$ also preserves the massless equation, although

$$(Se^{i\alpha\gamma^5})^{-1}\gamma^\mu Se^{i\alpha\gamma^5}=\Lambda^\mu{}_\nu\gamma^\nu e^{2i\alpha\gamma^5},$$

which differs from (1) for general $\alpha$. The mass term removes this freedom.

## Proof of part 2: the infinitesimal solution

To first order, the Lorentz condition reads

$$g_{\alpha\beta}(\delta^\alpha_\mu+\varepsilon\omega^\alpha{}_\mu)(\delta^\beta_\nu+\varepsilon\omega^\beta{}_\nu)
=g_{\mu\nu}+\varepsilon(\omega_{\nu\mu}+\omega_{\mu\nu}),$$

so $\omega_{\mu\nu}=-\omega_{\nu\mu}$. This leaves six parameters: three for boosts and three for rotations.

With $S^{-1}=1-\varepsilon T$ to first order, $S^{-1}\gamma^\mu S=\gamma^\mu+\varepsilon(\gamma^\mu T-T\gamma^\mu)$. Condition (1) becomes

$$[\gamma^\mu,T]=\omega^\mu{}_\nu\gamma^\nu. \tag{3}$$

**Lemma.** The 16 products $\Gamma$ of $k=0,\dots,4$ distinct $\gamma$ matrices, one for each subset, form a basis of the $4\times4$ matrices, and

$$\gamma_\mu\Gamma\gamma^\mu=c_k\Gamma,\qquad c_k=(-1)^k(4-2k). \tag{4}$$

*Proof.* Moving $\gamma^\mu$ through $\Gamma$ gives the sign $(-1)^{k-1}$ if $\gamma^\mu$ is one of the factors, and $(-1)^k$ if it is not. For each fixed $\mu$, $\gamma_\mu\gamma^\mu=1$. Summing over the $k$ factors present and the $4-k$ absent gives $c_k=k(-1)^{k-1}+(4-k)(-1)^k$, which is (4).

The same signs show that every $\Gamma$ with $k\ge1$ anticommutes with some $\gamma^\mu$: choose one present if $k$ is even, one absent if $k$ is odd. Then $\mathrm{tr}\,\Gamma=\mathrm{tr}\,[\gamma^\mu\Gamma(\gamma^\mu)^{-1}]=-\mathrm{tr}\,\Gamma$ (no sum), so $\mathrm{tr}\,\Gamma=0$. The product of two different $\Gamma$'s is, up to sign, another $\Gamma$ with $k\ge1$, while each $\Gamma^2=\pm1$. If a linear combination of the $\Gamma$'s vanishes, multiplying it by one of them and taking the trace shows that the corresponding coefficient is zero. The 16 matrices are therefore independent, and they fill the 16-dimensional space. $\square$

Now multiply (3) from the left by $\gamma_\mu$ and sum. Since $\gamma_\mu\gamma^\mu=4$,

$$4T-\gamma_\mu T\gamma^\mu=\omega_{\mu\nu}\gamma^\mu\gamma^\nu. \tag{5}$$

Expand $T$ in the basis. By (4), the left side multiplies the parts with $k=0,1,2,3,4$ by $4-c_k=0,6,4,2,8$. The right side contains products of two distinct matrices only, because $\omega_{\mu\nu}$ vanishes for $\mu=\nu$. The parts with $k=1,3,4$ must therefore vanish, the $k=2$ part is one quarter of the right side, and the $k=0$ part is free:

$$T=\tfrac14\omega_{\mu\nu}\gamma^\mu\gamma^\nu+c\,1.$$

For $\mu\ne\nu$ the matrices anticommute, so $\sigma^{\mu\nu}=i\gamma^\mu\gamma^\nu$, or $\gamma^\mu\gamma^\nu=-i\sigma^{\mu\nu}$. This gives

$$T=-\tfrac{i}{4}\omega_{\mu\nu}\sigma^{\mu\nu}+c\,1. \tag{6}$$

Equation (5) is a consequence of (3), so it remains to check that (6) satisfies (3) itself. Moving $\gamma^\mu$ to the right in two steps,

$$\gamma^\mu\gamma^\alpha\gamma^\beta
=2g^{\mu\alpha}\gamma^\beta-\gamma^\alpha\gamma^\mu\gamma^\beta
=2g^{\mu\alpha}\gamma^\beta-2g^{\mu\beta}\gamma^\alpha+\gamma^\alpha\gamma^\beta\gamma^\mu.$$

Hence

$$[\gamma^\mu,T]=\tfrac14\omega_{\alpha\beta}\left(2g^{\mu\alpha}\gamma^\beta-2g^{\mu\beta}\gamma^\alpha\right)
=\tfrac12\omega^\mu{}_\beta\gamma^\beta+\tfrac12\omega^\mu{}_\alpha\gamma^\alpha
=\omega^\mu{}_\nu\gamma^\nu.$$

The second term changed sign because $\omega_{\alpha\beta}=-\omega_{\beta\alpha}$. $\square$

The constant $c$ multiplies all spinor components by a common factor and cancels in (1). We set $c=0$, which makes $T$ traceless and gives $\det e^{T}=e^{\mathrm{tr}\,T}=1$.

## Proof of part 3: finite transformations

Let $T=-\frac{i}{4}\omega_{\mu\nu}\sigma^{\mu\nu}$ and define $F^\mu(t)=e^{-tT}\gamma^\mu e^{tT}$. Differentiating and using (3),

$$\frac{dF^\mu}{dt}=e^{-tT}[\gamma^\mu,T]e^{tT}=\omega^\mu{}_\nu F^\nu,\qquad F^\mu(0)=\gamma^\mu.$$

This linear equation with constant coefficients has the unique solution $F^\mu(t)=[\exp(t\omega)]^\mu{}_\nu\gamma^\nu$. At $t=1$ it is (1) with $\Lambda=\exp(\omega)$ and $S=e^T$.

This $\Lambda$ is a Lorentz transformation: antisymmetry of $g\omega$ means $\omega^Tg=-g\omega$, so $\Lambda^Tg=g\,e^{-\omega}$ and $\Lambda^Tg\Lambda=g$. $\square$

**Remark: which transformations are reached.** Let $\det\Lambda=1$ and $\Lambda^0{}_0\ge1$. The first column of $\Lambda$ has Lorentz square $1$, so it is $(\cosh\rho,\mathbf n\sinh\rho)$ with a unit vector $\mathbf n$. The boost $B=\exp(\omega)$ with $\omega^0{}_i=\omega^i{}_0=\rho n_i$ has the same first column. Then $R=B^{-1}\Lambda$ leaves the time axis fixed and acts on space as an orthogonal matrix of determinant $1$. It is a rotation about an axis, hence also an exponential. The spinor matrices multiply in the same order:

$$(S_BS_R)^{-1}\gamma^\mu S_BS_R=B^\mu{}_\nu S_R^{-1}\gamma^\nu S_R=(BR)^\mu{}_\rho\gamma^\rho.$$

Every such $\Lambda$ therefore has an $S$ built from at most two factors of the form (2).

Space reflection has $\det\Lambda=-1$, whereas $\det\exp(\omega)=e^{\mathrm{tr}\,\omega}=1$, so (2) does not cover it. Condition (1) still applies and is solved by $S=\gamma^0$, since $\gamma^0\gamma^i\gamma^0=-\gamma^i$.

## Scalars, densities and the sign of $S$

Use a representation with $(\gamma^\mu)^\dagger=\gamma^0\gamma^\mu\gamma^0$, such as the Dirac representation. For real $\omega$,

$$\gamma^0T^\dagger\gamma^0=\tfrac14\omega_{\mu\nu}\gamma^\nu\gamma^\mu=-T,
\qquad\text{so}\qquad \gamma^0S^\dagger\gamma^0=S^{-1}.$$

With $\bar\psi=\psi^\dagger\gamma^0$ this gives $\bar\psi'=\psi^\dagger S^\dagger\gamma^0=\bar\psi S^{-1}$. Therefore $\bar\psi'\psi'=\bar\psi\psi$ is a scalar, and by (1) $\bar\psi'\gamma^\mu\psi'=\Lambda^\mu{}_\nu\bar\psi\gamma^\nu\psi$ is a four-vector. The density $\psi^\dagger\psi$ is its time component. It changes under boosts, which is why $S$ cannot be unitary for them.

For axes turned by $\theta$ about $z$, $x'=x\cos\theta+y\sin\theta$, so $\omega^1{}_2=\theta$ and $\omega_{12}=-\theta$. The terms $(1,2)$ and $(2,1)$ in $T$ are equal, giving $T=\frac12\omega_{12}\gamma^1\gamma^2=-\frac{\theta}{2}\gamma^1\gamma^2$. Since $(\gamma^1\gamma^2)^2=-1$,

$$S=\cos\tfrac{\theta}{2}-\gamma^1\gamma^2\sin\tfrac{\theta}{2}.$$

At $\theta=2\pi$ we have $\Lambda=1$ but $S=-1$. Thus $\Lambda$ alone does not fix the sign of $S$. The sign cancels in (1) and in the bilinear quantities above.

## Worked example: a boost

We return to the opening problem. The new coordinates are $t'=t\cosh\eta-z\sinh\eta$ and $z'=z\cosh\eta-t\sinh\eta$, with $\tanh\eta=0.6$ and $\eta=0.6931$. Hence $\omega^0{}_3=\omega^3{}_0=-\eta$. Lowering the first index gives $\omega_{03}=-\eta$ and $\omega_{30}=+\eta$, so

$$T=\tfrac12\omega_{03}\gamma^0\gamma^3=-\tfrac{\eta}{2}\alpha_3,\qquad \alpha_3=\gamma^0\gamma^3,\qquad \alpha_3^2=1,$$

$$S=\cosh\tfrac{\eta}{2}-\alpha_3\sinh\tfrac{\eta}{2}=1.06066-0.35355\,\alpha_3.$$

In the Dirac representation $\alpha_3(1,0,0,0)^T=(0,0,1,0)^T$. The transformed spinor is $u'=(1.06066,0,-0.35355,0)^T$. The new equation now holds:

$$1.25(1.06066)+0.75(-0.35355)=1.06066,$$
$$-0.75(1.06066)-1.25(-0.35355)=-0.35355.$$

The scalar is $\bar u'u'=1.125-0.125=1$, as in the rest frame. The density is $u'^\dagger u'=1.125+0.125=1.25$, the Lorentz factor: the same probability occupies a contracted volume. For small speed $v$, $\eta\approx v$ and the lower component is approximately $-v/2$, so the mixing disappears in the nonrelativistic limit.

## Worked example: boost and rotation in one exponential

Take boost parameter $\eta=0.6$ along $z$ and rotation parameter $\varphi=1.0$ about $x$, so that $\omega_{03}=-\eta$ and $\omega_{23}=-\varphi$. Then

$$T=-\tfrac{\eta}{2}P-\tfrac{\varphi}{2}Q,\qquad P=\gamma^0\gamma^3,\quad Q=\gamma^2\gamma^3.$$

Here $P^2=1$ and $Q^2=-1$. Also $PQ=\gamma^0\gamma^2$ and $QP=\gamma^2\gamma^0=-PQ$, so the cross terms in $T^2$ cancel:

$$T^2=\tfrac14(\eta^2-\varphi^2)=-\tfrac14\chi^2,\qquad \chi=\sqrt{1.0^2-0.6^2}=0.8.$$

Separating even and odd powers in the exponential series gives

$$S=a+bT,\qquad a=\cos\tfrac{\chi}{2}=0.92106,\qquad b=\tfrac{2}{\chi}\sin\tfrac{\chi}{2}=0.97355.$$

If $\eta$ exceeded $\varphi$, the cosine and sine would become hyperbolic; for $\eta=\varphi$ the series ends at $S=1+T$.

The Lorentz matrix can be recovered from $S$. Multiplying (1) by $\gamma_\rho$ and using $\mathrm{tr}(\gamma^\nu\gamma_\rho)=4\delta^\nu_\rho$,

$$\Lambda^\mu{}_\rho=\tfrac14\mathrm{tr}\left(S^{-1}\gamma^\mu S\gamma_\rho\right).$$

For $\mu=\rho=0$, conjugation by $\gamma^0$ reverses $P$ and leaves $Q$ unchanged. With $S^{-1}=a-bT$,

$$\Lambda^0{}_0=\tfrac14\mathrm{tr}\left[\left(a+\tfrac{b\eta}{2}P+\tfrac{b\varphi}{2}Q\right)\left(a+\tfrac{b\eta}{2}P-\tfrac{b\varphi}{2}Q\right)\right]
=a^2+\tfrac{b^2}{4}(\eta^2+\varphi^2).$$

The terms linear in $P$ or $Q$, and those in $PQ$, have zero trace. Numerically, $0.84835+0.94779\times0.34=1.1706$, in agreement with the corresponding element of $\exp(\omega)$.

The order of operations matters: $S$ differs from the product $S_{\text{boost}}S_{\text{rotation}}$ with the same two parameters by up to $0.146$ in a matrix element. Parameters of noncommuting transformations cannot simply be added in the exponent.

The first-order pair of part 2, $\Lambda=1+\varepsilon\omega$ and $S=1+\varepsilon T$, has a limited range as well. Expanding the inverse of $S$ to second order gives

$$S^{-1}\gamma^\mu S=\gamma^\mu+\varepsilon[\gamma^\mu,T]-\varepsilon^2T[\gamma^\mu,T]+O(\varepsilon^3),$$

while the right side of (1) with $\Lambda=1+\varepsilon\omega$ is $\gamma^\mu+\varepsilon[\gamma^\mu,T]$ by (3). This pair therefore violates (1) at order $\varepsilon^2$. Here $T^2$ is a multiple of the identity, so $-T[\gamma^\mu,T]=T^2\gamma^\mu-T\gamma^\mu T=\tfrac12[[\gamma^\mu,T],T]=\tfrac12(\omega^2)^\mu{}_\nu\gamma^\nu$ by (3) applied twice: the violation is exactly the second-order term of $\exp(\varepsilon\omega)$ that was dropped from $\Lambda$. In this example the largest element of the violation is $5.0\times10^{-5}$ at $\varepsilon=10^{-2}$ and $5.0\times10^{-7}$ at $\varepsilon=10^{-3}$.

The accompanying numerical check also solves (3) as a linear system and applies the Dirac operator to transformed wave packets by finite differences.

## Numerical output

The program is published apart. Its output:

```
All numbers dimensionless, hbar = c = 1, mass m = 1
contraction factor c for 1: 4
contraction factor c for gamma: -2
contraction factor c for sigma: 0
contraction factor c for gamma gamma5: 2
contraction factor c for gamma5: -4
rank of the 16 basis matrices: 16
rank of generator equations (16 unknowns): 15
misfit, antisymmetric omega: 1.9e-15
misfit, symmetric omega: 16.37
rank of plane-wave constraints, m = 1: 16
rank of plane-wave constraints, m = 0: 12
Dirac residual with S, m = 1: 3.1e-11
Dirac residual with S replaced by 1, m = 1: 2.259
Dirac residual, extra chiral factor, m = 1: 0.779
Dirac residual, extra chiral factor, m = 0: 1.4e-11
condition error with chiral factor: 0.918
A: frame speed: 0.6
A: Lorentz factor: 1.2500
A: rapidity eta: 0.693147
A: cosh(eta/2): 1.060660
A: sinh(eta/2): 0.353553
A: transformed spinor:  1.060660   0.000000  -0.353553   0.000000
A: transformed momentum (E,px,py,pz):  1.250000   0.000000   0.000000  -0.750000
A: psibar psi after: 1.000000
A: psi^dagger psi after: 1.250000
B: boost parameter: 0.6, rotation parameter: 1.0
B: chi: 0.8000
B: cos(chi/2): 0.921061
B: (2/chi) sin(chi/2): 0.973546
B: Lambda from trace of S, row 0:  1.170602   0.000000   0.284337  -0.538017
B: Lambda from trace of S, row 1:  0.000000   1.000000   0.000000   0.000000
B: Lambda from trace of S, row 2: -0.284337   0.000000   0.526104   0.896695
B: Lambda from trace of S, row 3: -0.538017   0.000000  -0.896695   0.696707
B: largest difference from exp(omega): 1.1e-16
B: largest |S - S_boost S_rotation|: 0.1460
B: first-order S, step 1e-02, condition error: 5.000e-05
B: first-order S, step 1e-03, condition error: 5.000e-07
B: ratio of these errors: 100.00
full turn: S[0,0] = -1.000000, Lambda[1,1] = 1.000000
OK
```

Numerical values quoted here were computed with a short program.
